# The Temperature at Which Acetic Acid's Dissociation Constant Is Greatest: a numerical check

```python
"""
Result under test: the acid constant K(T) of acetic acid in water is greatest at
    T_peak = T0 - dH0/dCp      (dH0 < 0, constant dCp < 0).
K    : thermodynamic dissociation constant, molality scale, dimensionless
T0   : reference temperature, K
dH0  : standard reaction enthalpy at T0, J/mol
dCp  : standard reaction heat-capacity change, J/(mol K)
pK0  : -log10 K at T0
K is built from dG = dH - T dS with dH and dS found by quadrature, and is
then maximized and differentiated numerically to test the derived formulas.
Inputs are rough typical values, not precise measurements.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

R = const.R
T0 = 298.15
dH0 = -400.0
dCp = -150.0
pK0 = 4.8
T_hot = 363.15
T_low, T_high = 273.15, 373.15


def enthalpy(T, h0=dH0, cp=dCp, drift=0.0):
    """Reaction enthalpy by integrating the heat-capacity change."""
    return h0 + quad(lambda t: cp + drift * (t - T0), T0, T)[0]


def entropy(T, h0=dH0, cp=dCp, drift=0.0):
    """Reaction entropy by integrating heat-capacity change over T."""
    s0 = h0 / T0 - R * np.log(10) * pK0
    return s0 + quad(lambda t: (cp + drift * (t - T0)) / t, T0, T)[0]


def ln_K(T, h0=dH0, cp=dCp, drift=0.0):
    """Logarithm of K from the definition through the Gibbs energy."""
    gibbs = enthalpy(T, h0, cp, drift) - T * entropy(T, h0, cp, drift)
    return -gibbs / (R * T)


def peak_of(function):
    """Temperature of the largest value in the liquid range."""
    found = minimize_scalar(lambda T: -function(T), bounds=(T_low, T_high),
                            method="bounded", options={"xatol": 1e-7})
    return found.x


def peak_formula(h0, cp):
    return T0 - h0 / cp


T_peak = peak_formula(dH0, dCp)

# Location of the maximum, for the example and for other inputs
T_numeric = peak_of(ln_K)
assert abs(T_numeric - T_peak) < 2e-3
for h_try, c_try in [(-2000.0, -120.0), (1500.0, -90.0)]:
    T_try = peak_of(lambda T: ln_K(T, h_try, c_try))
    assert abs(T_try - peak_formula(h_try, c_try)) < 2e-3

# Reversed signs: the same temperature must be a minimum
T_minimum = peak_of(lambda T: -ln_K(T, -dH0, -dCp))
assert abs(T_minimum - T_peak) < 2e-3

# Slope of ln K against the enthalpy law, and curvature at the peak
step = 0.1
for T in (275.0, 290.0, 310.0, 340.0, 370.0):
    slope = (ln_K(T + step) - ln_K(T - step)) / (2 * step)
    assert abs(slope - dCp * (T - T_peak) / (R * T**2)) < 1e-7
wide = 0.5
curvature = (ln_K(T_peak + wide) - 2 * ln_K(T_peak)
             + ln_K(T_peak - wide)) / wide**2
assert abs(curvature / (dCp / (R * T_peak**2)) - 1) < 1e-3

# Integrated law measured from the peak
ln_K_peak = ln_K(T_peak)
for T in np.linspace(T_low, T_high, 11):
    bracket = np.log(T / T_peak) + T_peak / T - 1
    assert bracket >= 0
    assert abs(ln_K(T) - ln_K_peak - dCp / R * bracket) < 1e-10

# At the peak the constant is set by entropy alone, and dG still has a slope
S_peak = entropy(T_peak)
assert abs(S_peak - R * ln_K_peak) < 1e-8
gibbs_slope = (-R * (T_peak + step) * ln_K(T_peak + step)
               + R * (T_peak - step) * ln_K(T_peak - step)) / (2 * step)
assert abs(gibbs_slope + S_peak) < 1e-3

# Window within one per cent of the maximum
drop = 0.01


def window_edge(T):
    return ln_K(T) - ln_K_peak - np.log(1 - drop)


T_left = brentq(window_edge, T_low, T_peak)
T_right = brentq(window_edge, T_peak, T_high)
half_width = T_peak * np.sqrt(2 * R * drop / abs(dCp))
assert abs((T_right - T_left) / 2 / half_width - 1) < 0.02

# Hot bath: full model against enthalpy held constant
ratio_hot = np.exp(ln_K(T_hot) - ln_K(T0))
ratio_constant_H = np.exp(ln_K(T_hot, dH0, 0.0) - ln_K(T0, dH0, 0.0))

# Neglected effect: heat-capacity change drifting with temperature
drift = 1.0
T_drift = peak_of(lambda T: ln_K(T, drift=drift))
T_drift_root = brentq(lambda T: dH0 + dCp * (T - T0)
                      + drift * (T - T0)**2 / 2, 285.0, 305.0)
assert abs(T_drift - T_drift_root) < 2e-3
pK_drift_hot = -(ln_K(T_hot, drift=drift) - ln_K(T_hot)) / np.log(10)

# Neglected effect: molarity scale, through thermal expansion of water
alpha = 2.3e-4


def density(T):
    return 1000.0 * np.exp(-alpha * (T - T0))


T_molar = peak_of(lambda T: ln_K(T) + np.log(density(T) / 1000.0))
T_molar_root = brentq(lambda T: dCp * (T - T_peak) / (R * T**2) - alpha,
                      T_low, T_high)
assert abs(T_molar - T_molar_root) < 2e-3

# Neglected effect: ionic strength, Debye-Hueckel with Guentelberg denominator
ionic_strength = 0.1
eps_water = 78.0
eps_decay = 4.6e-3


def ln_gamma(T):
    """Logarithm of the activity coefficient of a singly charged ion."""
    eps = const.epsilon_0 * eps_water * np.exp(-eps_decay * (T - T0))
    thermal = const.k * T
    ions = 2 * const.N_A * ionic_strength * density(T)
    kappa = np.sqrt(const.e**2 * ions / (eps * thermal))
    limiting = const.e**2 * kappa / (8 * np.pi * eps * thermal)
    return -limiting / (1 + np.sqrt(ionic_strength))


def quotient_slope(T):
    relative = 1.5 * (eps_decay - 1 / T) - alpha / 2
    return dCp * (T - T_peak) / (R * T**2) - 2 * ln_gamma(T) * relative


T_salt = peak_of(lambda T: ln_K(T) - 2 * ln_gamma(T))
T_salt_root = brentq(quotient_slope, T_low, T_high)
assert abs(T_salt - T_salt_root) < 2e-3

print("INPUTS (rough typical values)")
print(f"reference temperature T0 = {T0:.2f} K")
print(f"gas constant R = {R:.4f} J/(mol K)")
print(f"enthalpy dH0 at T0 = {dH0:.0f} J/mol")
print(f"heat-capacity change dCp = {dCp:.0f} J/(mol K)")
print(f"pKa at T0 = {pK0:.1f} (dimensionless)")
print("MAXIMUM OF K")
print(f"offset dH0/dCp = {dH0 / dCp:.3f} K")
print(f"T_peak from formula = {T_peak:.2f} K")
print(f"T_peak from maximization = {T_numeric:.2f} K")
print(f"T_peak = {T_peak - const.zero_Celsius:.2f} deg C")
print(f"K at T0 = {np.exp(ln_K(T0)):.4e} (dimensionless)")
print(f"K at T_peak = {np.exp(ln_K_peak):.4e} (dimensionless)")
print(f"excess of K_peak over K(T0) = "
      f"{100 * (np.exp(ln_K_peak - ln_K(T0)) - 1):.3f} %")
print(f"curvature of ln K at T_peak = {curvature:.3e} 1/K^2")
print(f"entropy change at T_peak = {S_peak:.2f} J/(mol K)")
print(f"slope of dG at T_peak = {gibbs_slope:.2f} J/(mol K)")
print(f"1 % window, lower edge = {T_left:.2f} K")
print(f"1 % window, upper edge = {T_right:.2f} K")
print(f"1 % half-width, parabola = {half_width:.2f} K")
print("TEMPERATURE TABLE: T, dH, pKa, K/K_peak")
for T in (273.15, T_peak, T0, 323.15, T_hot):
    print(f"{T:.2f} K, {enthalpy(T):.0f} J/mol, "
          f"{-ln_K(T) / np.log(10):.4f}, {np.exp(ln_K(T) - ln_K_peak):.4f}")
print("HOT BATH")
print(f"K({T_hot:.2f} K)/K(T0), full model = {ratio_hot:.4f}")
print(f"same ratio, constant enthalpy = {ratio_constant_H:.4f}")
print("INPUT SPREAD")
for h_try, c_try in [(dH0 - 100, dCp), (dH0 + 100, dCp),
                     (dH0, dCp - 20), (dH0, dCp + 20)]:
    print(f"dH0 {h_try:.0f} J/mol, dCp {c_try:.0f} J/(mol K): "
          f"T_peak = {peak_formula(h_try, c_try):.2f} K")
print("NEGLECTED EFFECTS")
print(f"trial drift of dCp = {drift:.1f} J/(mol K^2)")
print(f"peak shift by drift = {T_drift_root - T_peak:+.3f} K")
print(f"pKa change by drift at {T_hot:.2f} K = {pK_drift_hot:+.4f}")
print(f"expansion coefficient of water = {alpha:.1e} 1/K")
print(f"peak on molarity scale = {T_molar:.2f} K")
print(f"shift by molarity scale = {T_molar - T_peak:+.2f} K")
print(f"ionic strength = {ionic_strength:.1f} mol/kg")
print(f"relative permittivity of water at T0 = {eps_water:.0f}")
print(f"its fractional fall per kelvin = {eps_decay:.1e} 1/K")
print(f"ion activity coefficient at T0 = {np.exp(ln_gamma(T0)):.3f}")
print(f"peak of molal quotient = {T_salt:.2f} K")
print(f"shift by ionic strength = {T_salt - T_peak:+.2f} K")
print("success")
```

Output:

```
INPUTS (rough typical values)
reference temperature T0 = 298.15 K
gas constant R = 8.3145 J/(mol K)
enthalpy dH0 at T0 = -400 J/mol
heat-capacity change dCp = -150 J/(mol K)
pKa at T0 = 4.8 (dimensionless)
MAXIMUM OF K
offset dH0/dCp = 2.667 K
T_peak from formula = 295.48 K
T_peak from maximization = 295.48 K
T_peak = 22.33 deg C
K at T0 = 1.5849e-05 (dimensionless)
K at T_peak = 1.5860e-05 (dimensionless)
excess of K_peak over K(T0) = 0.073 %
curvature of ln K at T_peak = -2.066e-04 1/K^2
entropy change at T_peak = -91.89 J/(mol K)
slope of dG at T_peak = 91.89 J/(mol K)
1 % window, lower edge = 285.84 K
1 % window, upper edge = 305.57 K
1 % half-width, parabola = 9.84 K
TEMPERATURE TABLE: T, dH, pKa, K/K_peak
273.15 K, 3350 J/mol, 4.8245, 0.9444
295.48 K, 0 J/mol, 4.7997, 1.0000
298.15 K, -400 J/mol, 4.8000, 0.9993
323.15 K, -4150 J/mol, 4.8302, 0.9323
363.15 K, -10150 J/mol, 4.9554, 0.6987
HOT BATH
K(363.15 K)/K(T0), full model = 0.6992
same ratio, constant enthalpy = 0.9715
INPUT SPREAD
dH0 -500 J/mol, dCp -150 J/(mol K): T_peak = 294.82 K
dH0 -300 J/mol, dCp -150 J/(mol K): T_peak = 296.15 K
dH0 -400 J/mol, dCp -170 J/(mol K): T_peak = 295.80 K
dH0 -400 J/mol, dCp -130 J/(mol K): T_peak = 295.07 K
NEGLECTED EFFECTS
trial drift of dCp = 1.0 J/(mol K^2)
peak shift by drift = +0.023 K
pKa change by drift at 363.15 K = -0.0199
expansion coefficient of water = 2.3e-04 1/K
peak on molarity scale = 294.38 K
shift by molarity scale = -1.10 K
ionic strength = 0.1 mol/kg
relative permittivity of water at T0 = 78
its fractional fall per kelvin = 4.6e-03 1/K
ion activity coefficient at T0 = 0.752
peak of molal quotient = 300.63 K
shift by ionic strength = +5.14 K
success
```
